# How tall can a black-silicon spike grow under a micromask?

**Question.** I etch silicon in an SF₆–O₂ plasma through an aluminium hard mask. Suppose that a redeposited patch of aluminium fluoride, of thickness $h$ and radius $r$, acts as a micromask. What limits the height of the silicon spike below it, and how does that limit scale with patch size, selectivity and etch rates?

## Answer

The height is limited by mask erosion or by undercut, whichever ends the masking first:

$$H_{\max}=\min\left(Sh,\ \frac{rV}{L}\right).$$

**Premises.** The patch is an isolated disc of uniform thickness and fixed radius.

- Exposed horizontal silicon descends at speed $V$, and the mask thins at $V/S$.
- Silicon sidewalls recede horizontally at $L>0$ from the moment they are exposed, also below the mask.
- All rates are constant, and a severed mask leaves the surface.
- Height is measured from the silicon floor to the top of the silicon.

### Where the limit comes from

Let $z$ be depth below the original surface. The wall at $z$ is exposed at time $z/V$, so the spike radius is

$$R(z,t)=r-L\left(t-\frac zV\right).$$

The neck at $z=0$ is the narrowest point. It closes at $t_u=r/L$, while the mask is consumed at $t_e=Sh/V$. Until the earlier of these times, the height is $Vt$.

- **Erosion first** ($t_e<t_u$). The bare flat top then descends at $V$, as does the floor. The height stays at $Vt_e=Sh$.
- **Undercut first** ($t_u<t_e$). The apex, where $R=0$, lies at $z=V(t-t_u)$. It also descends at $V$, so the height stays at $Vt_u=rV/L$.

Together,

$$H(t)=\min\left(Vt,\ Sh,\ \frac{rV}{L}\right).$$

If $t_e=t_u$, both limits give the same height.

### Dimensional analysis

The premises keep their form when vertical and horizontal lengths are stretched separately, so these count as two dimensions, with time as a third. The mask enters through its lifetime $Sh/V$. The five quantities $H_{\max}$, $Sh/V$, $r$, $V$ and $L$ therefore form two groups:

$$\frac{H_{\max}}{Sh}=f(x),\qquad x=\frac{ShL}{rV}=\frac{t_e}{t_u}.$$

The derivation above gives $f(x)=\min(1,1/x)$. The crossover $x=1$ lies at $h/r=V/(SL)$.

### Regimes and numbers

For a model patch of this kind, I assume $r=40$ nm, $h=5$ nm, $S=400$, $V=50$ nm/s and $L=2$ nm/s. Each row below varies one parameter and holds the others fixed.

| Parameter | Small | Large | Crossover | Model value |
|---|---|---|---|---|
| $h$ | $Sh$ | $rV/L$ | $rV/(SL)$ | 2.50 nm |
| $S$ | $Sh$ | $rV/L$ | $rV/(hL)$ | 200 |
| $L$ | $Sh$ | $rV/L$ | $rV/(Sh)$ | 1 nm/s |
| $r$ | $rV/L$ | $Sh$ | $ShL/V$ | 80 nm |
| $V$ | $rV/L$ | $Sh$ | $ShL/r$ | 100 nm/s |

The mask would last $t_e=40$ s, but the neck closes at $t_u=20$ s. This model spike is undercut-limited, with $H_{\max}=1000$ nm.

### Leading corrections

For a single patch, each branch holds without correction up to $x=1$. A spread in patch thickness rounds the corner.

Take patches of equal $r$ with an assumed exponential thickness distribution $p(h)=e^{-h/h_0}/h_0$. Write $H_u=rV/L$ and $X=Sh_0/H_u$. After $t=r/L$ every spike has reached its final height, and the mean is

$$\langle H\rangle=\int_0^\infty \min(Sh,H_u)\,p(h)\,dh
=Sh_0\left(1-e^{-1/X}\right).$$

The two regimes are

$$\langle H\rangle=Sh_0\left(1-e^{-rV/(Sh_0L)}\right)\quad (X\ll1),$$

$$\langle H\rangle=\frac{rV}{L}\left(1-\frac{rV}{2Sh_0L}+\dots\right)\quad (X\gg1).$$

The first correction is exponentially small. It applies at small $h_0$, $S$ or $L$, and at large $r$ or $V$. The second is algebraic and applies at the opposite ends.

The relative shortfall from $\min(Sh_0,H_u)$ peaks at $X=1$, where it equals $1/e$. Below $X=1$ it is $e^{-1/X}$, which rises with $X$. Above, it is $1-X(1-e^{-1/X})$. Since

$$X(1-e^{-1/X})=\int_0^1e^{-s/X}\,ds$$

rises with $X$, that shortfall falls.

With the other model values unchanged, three assumed thicknesses give the heights below. Each thickness serves as $h$ for the single patch and as $h_0$ for the population.

| $h$ or $h_0$ (nm) | $x$ or $X$ | Single patch $H_{\max}$ (nm) | Population $\langle H\rangle$ (nm) |
|---|---|---|---|
| 1 | 0.400 | 400 | 367 |
| 5 | 2 | 1000 | 787 |
| 20 | 8 | 1000 | 940 |

For the thickest case, the two-term large-$X$ form gives 938 nm. Thickening the patches from 5 to 20 nm leaves the single-patch limit unchanged. Halving $L$ at 20 nm doubles it, to 2000 nm, because the spike remains undercut-limited.